# Backward Euler for Trap Kinetics: Charge Neutrality at Any Step Length: a program that tests the result

```python
"""Backward Euler + Newton for photoconductivity with traps.

Result under test: each backward-Euler step conserves the charge
    Q/q = p - n - m + h + donors
for any step length, and so does every full Newton iterate that uses the exact
Jacobian. This is exact only in exact arithmetic. In floating point the plain rows
amplify round-off as the step grows: iteration removes the charge error at 1000 s
but not at 1e8 s, where the charge row is needed.
State y = (n, p, m, h), densities in cm^-3:
    n free electrons, p free holes,
    m electrons in acceptor-like tail states (density N1),
    h holes in donor-like deep states (density N2).
c.. are capture coefficients (cm^3/s), e.. are emission rates (1/s).
Times are in s, energies in eV. G is the pair generation rate (cm^-3 s^-1).
"""
import math
from fractions import Fraction
from types import SimpleNamespace

import numpy as np
from mpmath import mp, mpf
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# ---------- rough parameters in the regime of amorphous In-Ga-Zn oxide ----------
T = 300.0
kT = sc.k * T / sc.e
gap, tail_depth, deep_height, barrier = 3.1, 0.15, 0.80, 0.65
NC = NV = 5e18
donors = 5e16
mobility = 10.0
thickness = 50e-7          # cm
G_light = 2e14
N1, N2 = 1e17, 2e17
c1, cp1, cp2 = 1e-8, 1e-10, 1e-8
cn2 = 1e-8 * math.exp(-barrier / kT)
n_ref1 = NC * math.exp(-tail_depth / kT)
p_ref1 = NV * math.exp(-(gap - tail_depth) / kT)
n_ref2 = NC * math.exp(-(gap - deep_height) / kT)
p_ref2 = NV * math.exp(-deep_height / kT)
par = dict(N1=N1, N2=N2, c1=c1, e1=c1 * n_ref1, cp1=cp1, ep1=cp1 * p_ref1,
           cn2=cn2, en2=cn2 * n_ref2, cp2=cp2, ep2=cp2 * p_ref2)
K = SimpleNamespace(**par)

W = np.array([-1, 1, -1, 1])                 # charge of each species
PAIR = np.array([1, 1, 0, 0])                # light makes one n and one p
S = np.array([[-1, 0, -1, 0], [0, -1, 0, -1], [1, 0, 0, -1], [0, 1, -1, 0]])


def fluxes(y, k):
    """Net rates: n to tail, p to deep, n onto deep hole, p onto tail electron."""
    n, p, m, h = y
    return [k.c1 * n * (k.N1 - m) - k.e1 * m,
            k.cp2 * p * (k.N2 - h) - k.ep2 * h,
            k.cn2 * n * h - k.en2 * (k.N2 - h),
            k.cp1 * p * m - k.ep1 * (k.N1 - m)]


def derivative(y, k, G):
    return PAIR * G + S.dot(np.array(fluxes(y, k)))


def jacobian(y, k):
    n, p, m, h = y
    dU = np.array([[k.c1 * (k.N1 - m), 0, -(k.c1 * n + k.e1), 0],
                   [0, k.cp2 * (k.N2 - h), 0, -(k.cp2 * p + k.ep2)],
                   [k.cn2 * h, 0, 0, k.cn2 * n + k.en2],
                   [0, k.cp1 * m, k.cp1 * p + k.ep1, 0]])
    return S.dot(dU)


def step(y_old, dt, G, charge_row=False):
    """One backward-Euler step. Returns state and |Q/q| per iterate."""
    y = y_old.copy()
    top = np.array([np.inf, np.inf, N1, N2])
    history = []
    for _ in range(100):
        R = y - y_old - dt * derivative(y, K, G)
        A = np.eye(4) - dt * jacobian(y, K)
        if charge_row:                       # replaces the electron balance
            R[0] = W @ (y - y_old)
            A[0] = W
        d = np.linalg.solve(A, -R)
        lam = 1.0                            # one scalar keeps 0 < y < top
        for value, change, upper in zip(y, d, top):
            if change < 0:
                lam = min(lam, 0.9 * value / -change)
            elif change > 0:
                lam = min(lam, 0.9 * (upper - value) / change)
        y = y + lam * d
        history.append(abs(float(W @ y + donors)))
        if lam == 1.0 and np.all(np.abs(d) <= 1e-10 * np.abs(y) + 1e-3):
            return y, history
    raise RuntimeError("Newton iteration did not converge")


# ---------- dark equilibrium, and detailed balance of all four processes ----------
n0 = brentq(lambda n: n + N1 * n / (n + n_ref1) - donors, 1e10, donors,
            xtol=1.0, rtol=1e-15)
h0 = N2 * n_ref2 / (n0 + n_ref2)
p0 = NC * NV * math.exp(-gap / kT) / n0
m0 = donors + h0 + p0 - n0
dark = np.array([n0, p0, m0, h0])
gross = np.array([c1 * n0 * (N1 - m0), cp2 * p0 * N2, cn2 * n0 * h0, cp1 * p0 * m0])
balance = np.max(np.abs(np.array(fluxes(dark, K))) / gross)
assert balance < 1e-9

# ---------- Jacobian against complex-step differentiation ----------
probe = np.array([3e16, 2e5, 6e16, 4e16])
J = jacobian(probe, K)
for col in range(4):
    shifted = probe.astype(complex)
    shifted[col] += 1j
    numeric = derivative(shifted, K, G_light).imag
    assert np.max(np.abs(numeric - J[:, col])) < 1e-12 * np.max(np.abs(J[:, col]))

# ---------- exact rational arithmetic: charge of unconverged Newton iterates ----------
KQ = SimpleNamespace(**{name: Fraction(value) for name, value in par.items()})


def rational_iterate(y, y_old, dt, G, lam=Fraction(1)):
    A = np.eye(4, dtype=int) - jacobian(y, KQ) * dt
    R = y - y_old - derivative(y, KQ, G) * dt
    M = [list(A[i]) + [-R[i]] for i in range(4)]
    for i in range(4):
        pivot = M[i][i]
        M[i] = [v / pivot for v in M[i]]
        for j in range(4):
            if j != i:
                factor = M[j][i]
                M[j] = [a - factor * b for a, b in zip(M[j], M[i])]
    return y + np.array([row[4] for row in M], dtype=object) * lam


yq = np.array([Fraction(float(v)) for v in dark], dtype=object)
dtq, Gq = Fraction(100), Fraction(G_light)
it1 = rational_iterate(yq, yq, dtq, Gq)
it2 = rational_iterate(it1, yq, dtq, Gq)
Q_old = W.dot(yq)
exact_defect = max(abs(W.dot(it1) - Q_old), abs(W.dot(it2) - Q_old))
assert exact_defect == 0
unconverged = float(abs(it2[3] - it1[3]) / it2[3])
assert unconverged > 1e-3                    # the iterates still move
bad = yq.copy()
bad[0] = bad[0] * 2                          # guess with the wrong charge
assert W.dot(rational_iterate(bad, yq, dtq, Gq)) == Q_old
quarter = rational_iterate(bad, yq, dtq, Gq, Fraction(1, 4))
left_over = (W.dot(quarter) - Q_old) / (W.dot(bad) - Q_old)
assert left_over == Fraction(3, 4)

# ---------- the physical root by nested bisection at 40 digits ----------
mp.dps = 40
dt_b = 100.0
nk, pk, mk, hk = [mpf(float(v)) for v in dark]


def traps_given(n, p):
    m = (mk + dt_b * N1 * (c1 * n + K.ep1)) / (
        1 + dt_b * (c1 * n + K.e1 + cp1 * p + K.ep1))
    h = (hk + dt_b * N2 * (cp2 * p + K.en2)) / (
        1 + dt_b * (cp2 * p + K.ep2 + cn2 * n + K.en2))
    return m, h


def bisect(f, low, high, count):
    assert f(low) < 0 < f(high)
    for _ in range(count):
        mid = (low + high) / 2
        if f(mid) < 0:
            low = mid
        else:
            high = mid
    return (low + high) / 2


def holes_given(n):
    def hole_row(p):
        U = fluxes((n, p) + traps_given(n, p), K)
        return p - pk - dt_b * (G_light - U[1] - U[3])
    return bisect(hole_row, mpf(0), mpf(1e18), 95)


def electron_row(n):
    p = holes_given(n)
    U = fluxes((n, p) + traps_given(n, p), K)
    return n - nk - dt_b * (G_light - U[0] - U[2])


n_b = bisect(electron_row, mpf(0), mpf(1e18), 65)
p_b = holes_given(n_b)
root = np.array([float(v) for v in (n_b, p_b) + traps_given(n_b, p_b)])
newton_100, _ = step(dark, dt_b, G_light)
root_error = np.max(np.abs(newton_100 / root - 1))
assert root_error < 1e-8


# ---------- reference: slow equation for h after removal of fast variables ----------
def fast_given(h, G):
    total = donors + h
    b = n_ref1 + N1 - total
    n = (-b + math.sqrt(b * b + 4 * total * n_ref1)) / 2
    m = total - n
    p = (G + K.ep2 * h + K.ep1 * (N1 - m)) / (cp2 * (N2 - h) + cp1 * m)
    return n, p, m


def slow_rate(h, G):
    n, p, m = fast_given(h, G)
    U = fluxes((n, p, m, h), K)
    return G - U[2] - U[3]


def slow_solution(h_start, t_end, G):
    return solve_ivp(lambda t, z: [slow_rate(z[0], G)], (0, t_end), [h_start],
                     method="DOP853", rtol=1e-10, atol=1e3, dense_output=True).sol


t_on, t_off, t_test = 1000.0, 3000.0, 300.0
ref_on = slow_solution(0.0, t_on, G_light)
ref_off = slow_solution(float(ref_on(t_on)[0]), t_off, 0.0)
n_test = fast_given(float(ref_on(t_test)[0]), G_light)[0]

errors = []
for count in (30, 60, 120):
    y = dark.copy()
    for _ in range(count):
        y, _ = step(y, t_test / count, G_light)
    errors.append(abs(y[0] / n_test - 1))
order_ratio = errors[1] / errors[2]
assert 1.85 < order_ratio < 2.15
one_step, hist_one = step(dark, t_test, G_light)
one_error = one_step[0] / n_test - 1
assert abs(one_error) > 0.01 and hist_one[-1] / donors < 1e-11

# ---------- very long step gives the steady state ----------
h_steady = brentq(lambda h: slow_rate(h, G_light), 1e10, 0.99 * N2, rtol=1e-14)
n_steady = fast_given(h_steady, G_light)[0]
long_step, _ = step(dark, 1e8, G_light, charge_row=True)
steady_error = abs(long_step[0] / n_steady - 1)
assert steady_error < 1e-4

# ---------- round-off with and without the charge row, 1000 s step ----------
plain_y, plain_hist = step(dark, 1000.0, G_light)
row_y, row_hist = step(dark, 1000.0, G_light, charge_row=True)
assert plain_hist[0] > 100 * max(row_hist[0], 1.0)
assert row_hist[0] < 1e-12 * donors and plain_hist[-1] < 1e-11 * donors
assert np.max(np.abs(plain_y / row_y - 1)) < 1e-8

# ---------- contrast 1: one-pass sequential implicit update ----------
dt_s = 10.0
n, p, m, h = dark
n = (n + dt_s * (G_light + K.e1 * m + K.en2 * (N2 - h))) / (
    1 + dt_s * (c1 * (N1 - m) + cn2 * h))
p = (p + dt_s * (G_light + K.ep2 * h + K.ep1 * (N1 - m))) / (
    1 + dt_s * (cp2 * (N2 - h) + cp1 * m))
m = (m + dt_s * N1 * (c1 * n + K.ep1)) / (
    1 + dt_s * (c1 * n + K.e1 + cp1 * p + K.ep1))
h = (h + dt_s * N2 * (cp2 * p + K.en2)) / (
    1 + dt_s * (cp2 * p + K.ep2 + cn2 * n + K.en2))
sequential_loss = (p - n - m + h + donors) / (G_light * dt_s)
assert abs(sequential_loss) > 0.5

# ---------- contrast 2: forward Euler keeps charge but is unstable ----------
tau_p = 1 / (cp2 * N2)
y = dark.copy()
for _ in range(2):
    y = y + 5 * tau_p * derivative(y, K, G_light)
p_forward = y[1]
assert p_forward < 0 and abs(W @ y + donors) < 1e-13 * donors


# ---------- worked example: light, then darkness, with growing steps ----------
def run(y, t_end, G):
    times = np.concatenate([[0.0], np.geomspace(1e-9, t_end, 800)])
    states, counts, worst = [y], [], 0.0
    for dt in np.diff(times):
        y, hist = step(y, dt, G)
        states.append(y)
        counts.append(len(hist))
        worst = max(worst, hist[-1])
    return times, np.array(states), counts, worst


time_on, on, it_on, worst_on = run(dark, t_on, G_light)
time_off, off, it_off, worst_off = run(on[-1], t_off, 0.0)
worst = max(worst_on, worst_off) / donors
assert worst < 1e-11
for states in (on, off):
    assert np.all(states > 0) and np.all(states[:, 2] < N1) and np.all(states[:, 3] < N2)
n_ref_off = np.array([fast_given(float(ref_off(t)[0]), 0.0)[0] for t in time_off])
track_error = np.max(np.abs(off[:, 0] / n_ref_off - 1))
assert track_error < 0.03


def half_time(t, n_values):
    excess = (n_values - n0) / (n_values[0] - n0)
    return float(np.interp(0.5, excess[::-1], t[::-1]))


half_be = half_time(time_off, off[:, 0])
fine = np.linspace(0, t_off, 6001)
half_ref = half_time(fine, np.array([fast_given(float(ref_off(t)[0]), 0.0)[0]
                                     for t in fine]))
assert abs(half_be / half_ref - 1) < 0.03
lit = on[-1]
tau_n = 1 / (c1 * (N1 - m0))
max_dt = max(np.diff(time_on).max(), np.diff(time_off).max())

# ---------- printed numbers ----------
print(f"T = {T:.0f} K, kT = {kT:.5f} eV, gap = {gap} eV, film = {thickness*1e7:.0f} nm")
print(f"tail depth {tail_depth} eV, deep level {deep_height} eV above EV, barrier {barrier} eV")
print(f"NC = NV = {NC:.1e}, donors = {donors:.1e}, N1 = {N1:.1e}, N2 = {N2:.1e} cm^-3")
print(f"c1 = {c1:.1e}, cp1 = {cp1:.1e}, cp2 = {cp2:.1e}, cn2 = {cn2:.3e} cm^3/s")
print(f"e1 = {K.e1:.3e}, ep2 = {K.ep2:.3e} 1/s; G = {G_light:.1e} cm^-3 s^-1")
print(f"dark: n = {n0:.4e}, m = {m0:.4e} cm^-3; p = {p0:.1e}, h = {h0:.1e} cm^-3")
print(f"detailed balance, largest net/gross flux = {balance:.1e}")
print(f"electron capture time (dark) = {tau_n*1e9:.3f} ns")
print(f"hole capture time (dark) = {tau_p*1e9:.3f} ns")
print(f"recombination time 1/(cn2 n), dark n = {1/(cn2*n0):.1f} s")
print(f"rational Newton iterates 1 and 2, 100 s step: charge change = {exact_defect}")
print(f"  relative change of h between these iterates = {unconverged:.4f}")
print(f"  wrong-charge guess, damping 1/4: fraction of error left = {left_over}")
print(f"100 s step: n = {newton_100[0]:.5e}, p = {newton_100[1]:.5e} cm^-3")
print(f"100 s step: m = {newton_100[2]:.5e}, h = {newton_100[3]:.5e} cm^-3")
print(f"  largest relative difference from nested bisection = {root_error:.1e}")
print(f"1000 s step / electron capture time = {1000/tau_n:.2e}")
print(f"  plain rows: |Q/q| first iterate = {plain_hist[0]:.2e} cm^-3")
print(f"  plain rows: |Q/q| converged = {plain_hist[-1]:.2e} cm^-3, {len(plain_hist)} iterations")
print(f"  charge row: |Q/q| first iterate = {row_hist[0]:.2e} cm^-3")
print(f"  charge row: |Q/q| converged = {row_hist[-1]:.2e} cm^-3, {len(row_hist)} iterations")
print(f"n at 300 s of light, slow-model reference = {n_test:.5e} cm^-3")
print("  relative error, 30/60/120 steps = " + ", ".join(f"{e:.2e}" for e in errors))
print(f"  error ratio 60 to 120 steps = {order_ratio:.3f}")
print(f"  one 300 s step: error in n = {100*one_error:.2f} %, |Q/q|/donors = {hist_one[-1]/donors:.1e}")
print(f"steady state n = {n_steady:.5e} cm^-3; 1e8 s step differs by {steady_error:.1e}")
print(f"sequential update, 10 s: Q/q / (G dt) = {sequential_loss:.4f}")
print(f"forward Euler, 2 steps of 5 hole capture times: p = {p_forward:.2e} cm^-3")
print(f"run: {len(it_on)+len(it_off)} steps, longest {max_dt:.1f} s = {max_dt/tau_n:.1e} capture times")
print(f"  Newton iterations: mean {np.mean(it_on+it_off):.2f}, most {max(it_on+it_off)}")
print(f"  largest |Q/q|/donors = {worst:.1e}")
print(f"after 1000 s light: n = {lit[0]:.4e}, p = {lit[1]:.3e} cm^-3")
print(f"after 1000 s light: m = {lit[2]:.4e}, h = {lit[3]:.4e} cm^-3")
sigma = sc.e * mobility
print(f"mobility {mobility:.0f} cm2/Vs: conductivity dark {sigma*n0:.4f}, lit {sigma*lit[0]:.4f} S/cm")
for t in (100.0, 1000.0, 3000.0):
    print(f"  {t:.0f} s after light-off: n = {np.interp(t, time_off, off[:, 0]):.4e} cm^-3")
print(f"half-time of excess n: {half_be:.1f} s (slow model {half_ref:.1f} s)")
print(f"  largest error of n in dark decay = {100*track_error:.2f} %")
alpha, B_direct, sheet, spread = 1e3, 1e-10, 1e10, 0.05   # rough sizes
print(f"light power at absorption {alpha:.0e} 1/cm: {G_light/alpha*gap*sc.e*1e6:.3f} uW/cm2")
print(f"neglected: surface charge {sheet:.0e} cm^-2 = {100*sheet/thickness/n0:.0f} % of dark n")
print(f"neglected: barrier spread {spread} eV changes cn2 by factor {math.exp(spread/kT):.1f}")
print(f"neglected: 1 K warming changes cn2 by {100*(math.exp(barrier/kT*(1-T/(T+1)))-1):.1f} %")
print(f"neglected: direct recombination (B = {B_direct:.0e} cm3/s) / G = {B_direct*lit[0]*lit[1]/G_light:.1e}")
print(f"neglected: degeneracy, n/(sqrt(8) NC) = {lit[0]/(math.sqrt(8)*NC):.1e}")
print(f"neglected: absorption drop across film = {100*(1-math.exp(-alpha*thickness)):.2f} %")
print("ALL CHECKS PASSED")
```

Output:

```
T = 300 K, kT = 0.02585 eV, gap = 3.1 eV, film = 50 nm
tail depth 0.15 eV, deep level 0.8 eV above EV, barrier 0.65 eV
NC = NV = 5.0e+18, donors = 5.0e+16, N1 = 1.0e+17, N2 = 2.0e+17 cm^-3
c1 = 1.0e-08, cp1 = 1.0e-10, cp2 = 1.0e-08, cn2 = 1.204e-19 cm^3/s
e1 = 1.510e+08, ep2 = 1.818e-03 1/s; G = 2.0e+14 cm^-3 s^-1
dark: n = 1.0049e+16, m = 3.9951e+16 cm^-3; p = 2.1e-31, h = 2.3e-19 cm^-3
detailed balance, largest net/gross flux = 1.1e-14
electron capture time (dark) = 1.665 ns
hole capture time (dark) = 0.500 ns
recombination time 1/(cn2 n), dark n = 826.8 s
rational Newton iterates 1 and 2, 100 s step: charge change = 0
  relative change of h between these iterates = 0.0624
  wrong-charge guess, damping 1/4: fraction of error left = 3/4
100 s step: n = 1.57361e+16, p = 1.25427e+05 cm^-3
100 s step: m = 5.10254e+16, h = 1.67614e+16 cm^-3
  largest relative difference from nested bisection = 2.2e-16
1000 s step / electron capture time = 6.00e+11
  plain rows: |Q/q| first iterate = 6.08e+11 cm^-3
  plain rows: |Q/q| converged = 8.00e+00 cm^-3, 6 iterations
  charge row: |Q/q| first iterate = 0.00e+00 cm^-3
  charge row: |Q/q| converged = 0.00e+00 cm^-3, 6 iterations
n at 300 s of light, slow-model reference = 2.69166e+16 cm^-3
  relative error, 30/60/120 steps = 7.20e-03, 3.63e-03, 1.82e-03
  error ratio 60 to 120 steps = 1.992
  one 300 s step: error in n = -15.57 %, |Q/q|/donors = 0.0e+00
steady state n = 3.25051e+16 cm^-3; 1e8 s step differs by 1.2e-06
sequential update, 10 s: Q/q / (G dt) = 0.9594
forward Euler, 2 steps of 5 hole capture times: p = -1.50e+06 cm^-3
run: 1600 steps, longest 106.0 s = 6.4e+10 capture times
  Newton iterations: mean 2.35, most 4
  largest |Q/q|/donors = 4.3e-15
after 1000 s light: n = 3.2456e+16, p = 1.948e+05 cm^-3
after 1000 s light: m = 6.8243e+16, h = 5.0699e+16 cm^-3
mobility 10 cm2/Vs: conductivity dark 0.0161, lit 0.0520 S/cm
  100 s after light-off: n = 2.4448e+16 cm^-3
  1000 s after light-off: n = 1.2195e+16 cm^-3
  3000 s after light-off: n = 1.0218e+16 cm^-3
half-time of excess n: 173.5 s (slow model 172.0 s)
  largest error of n in dark decay = 0.55 %
light power at absorption 1e+03 1/cm: 0.099 uW/cm2
neglected: surface charge 1e+10 cm^-2 = 20 % of dark n
neglected: barrier spread 0.05 eV changes cn2 by factor 6.9
neglected: 1 K warming changes cn2 by 8.7 %
neglected: direct recombination (B = 1e-10 cm3/s) / G = 3.2e-03
neglected: degeneracy, n/(sqrt(8) NC) = 2.3e-03
neglected: absorption drop across film = 0.50 %
ALL CHECKS PASSED
```
